# Holes and electrons in silicon plasma dispersion at 1550 nm: test program

```python
"""Free-carrier index change of silicon at 1550 nm: electrons versus holes.

Result under test: in the Soref-Bennett fit,
    dn_e = -8.8e-22 N,   dn_h = -8.5e-18 N**0.8   (N in cm^-3),
holes give the larger index change at N = 1e17 cm^-3 and up to a crossover
N* = (8.5e-18/8.8e-22)**5.  The argument from masses also fails: with
transitions between valence bands included, the high-frequency inverse
hole mass is gamma1, for any population of a six-band quadratic model.

Symbols: N carrier density, n refractive index, omega photon energy,
gamma1..gamma3 Luttinger parameters, W inverse optical mass (1/m0).
Atomic units are used inside the band model.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar

# ---------------------------------------------------------------- inputs
wavelength = 1550e-9                  # m
temperature = 300.0                   # K
index_si = 3.5                        # rounded refractive index
m_long, m_trans = 0.92, 0.19          # rounded valley masses, m0
gamma1, gamma2, gamma3 = 4.3, 0.34, 1.4
split_off_ev = 0.044                  # spin-orbit splitting, eV
density = 1e17                        # cm^-3
coef_e, coef_h, power_h = 8.8e-22, 8.5e-18, 0.8
loss_e, loss_h = 8.5e-18, 6.0e-18     # absorption fit, cm^2

hartree_j = sc.physical_constants["Hartree energy"][0]
bohr = sc.physical_constants["Bohr radius"][0]
hartree_ev = hartree_j / sc.e
omega = sc.h * sc.c / wavelength / hartree_j
kT = sc.k * temperature / hartree_j
density_au = density * 1e6 * bohr**3


def fit_e(N):
    return coef_e * N


def fit_h(N):
    return coef_h * N**power_h


# ------------------------------------- free-carrier polarizability and index
def drude_index(inverse_mass):
    """Magnitude of the index change at the chosen density."""
    return 2 * np.pi * density_au * inverse_mass / (index_si * omega**2)


# Six valleys, two along each cubic axis: sum their inverse-mass tensors.
valley_sum = np.zeros((3, 3))
for axis in range(3):
    for _ in range(2):
        masses = np.full(3, m_trans)
        masses[axis] = m_long
        valley_sum += np.linalg.inv(np.diag(masses)) / 6
W_e = (1 / m_long + 2 / m_trans) / 3
assert np.allclose(valley_sum, W_e * np.eye(3), rtol=1e-12)

# Integrate the motion of charge -1 in a unit field cos(omega t).
period = 2 * np.pi / omega
times = np.linspace(0, period, 2001)
motion = solve_ivp(
    lambda t, y: [y[1], -W_e * np.cos(omega * t)],
    (0, period), [0.0, 0.0], t_eval=times, rtol=1e-10, atol=1e-10)
dipole = -motion.y[0]
polarizability = 2 / period * np.trapezoid(
    dipole * np.cos(omega * times), times) if hasattr(np, "trapezoid") else (
    2 / period * np.trapz(dipole * np.cos(omega * times), times))
assert abs(polarizability / (-W_e / omega**2) - 1) < 1e-5

# Exact square root with SI constants against the linear formula.
omega_si = 2 * np.pi * sc.c / wavelength
delta_eps = -density * 1e6 * sc.e**2 * W_e / (
    sc.epsilon_0 * sc.m_e * omega_si**2)
exact_change = index_si - np.sqrt(index_si**2 + delta_eps)
# Linearization error is of relative order |delta_eps|/(4 n^2), about 2e-5.
assert abs(exact_change / drude_index(W_e) - 1) < 1e-4

# ------------------------------------------------- six-band hole Hamiltonian
# H(k) = 1/2 sum_ab k_a k_b T_ab + spin-orbit term, hole energies positive.
T = np.zeros((3, 3, 6, 6), complex)
for a in range(3):
    for b in range(3):
        orbital = np.zeros((3, 3))
        if a == b:
            orbital = np.diag(np.full(3, gamma1 - 2 * gamma2))
            orbital[a, a] = gamma1 + 4 * gamma2
        else:
            orbital[a, b] = orbital[b, a] = 3 * gamma3
        T[a, b] = np.kron(orbital, np.eye(2))

levi = np.zeros((3, 3, 3))
for i, j, k in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    levi[i, j, k], levi[i, k, j] = 1, -1
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
L_sigma = sum(np.kron(-1j * levi[i], pauli[i]) for i in range(3))
split_off = split_off_ev / hartree_ev
H_so = split_off / 3 * (np.eye(6) - L_sigma)
assert np.allclose(np.linalg.eigvalsh(H_so),
                   [0, 0, 0, 0, split_off, split_off], atol=1e-12)


def interval(low, high, count):
    x, w = np.polynomial.legendre.leggauss(count)
    return low + (high - low) * (x + 1) / 2, w * (high - low) / 2


def hole_response(n_radial, n_theta, n_phi, frequencies):
    """Thermal intraband W, total W per (frequency, broadening), and Nv."""
    kr, wr = interval(0, 0.30, n_radial)
    ct, wt = interval(0, 1, n_theta)
    ph, wp = interval(0, np.pi / 4, n_phi)
    R, C, P = [g.ravel() for g in np.meshgrid(kr, ct, ph, indexing="ij")]
    weight = 16 * R**2 * np.einsum("i,j,k->ijk", wr, wt, wp).ravel()
    S = np.sqrt(1 - C**2)
    kvec = np.stack([R * S * np.cos(P), R * S * np.sin(P), R * C], axis=1)
    slopes = [(kvec @ T[a].reshape(3, 36)).reshape(-1, 6, 6)
              for a in range(3)]
    H = H_so + 0.5 * sum(kvec[:, a, None, None] * slopes[a]
                         for a in range(3))
    energy, states = np.linalg.eigh(H)
    bra = states.conj().transpose(0, 2, 1)
    speed2 = sum(np.abs(bra @ slopes[a] @ states)**2 for a in range(3)) / 3
    occupation = np.exp(-energy / kT)
    norm = np.sum(weight[:, None] * occupation)
    diagonal = np.einsum("nii->ni", speed2)
    intra = np.sum(weight[:, None] * occupation * diagonal) / (kT * norm)
    totals = [intra] * len(frequencies)
    for a in range(6):
        for b in range(a + 1, 6):
            gap = energy[:, b] - energy[:, a]
            use = gap > 1e-9          # leaves out the two-fold spin partners
            g = gap[use]
            strength = (2 * weight * (occupation[:, a] - occupation[:, b])
                        * speed2[:, a, b])[use] / (g * norm)
            for i, (freq, width) in enumerate(frequencies):
                z2 = (freq + 1j * width)**2
                totals[i] = totals[i] - freq**2 * np.sum(
                    (strength / (g**2 - z2)).real)
    return intra, totals, norm / (2 * np.pi)**3


widths_ev = (0.10, 0.05)
cases = [(100.0, 0.0)] + [(omega, w / hartree_ev) for w in widths_ev]
_, coarse, _ = hole_response(100, 16, 10, cases)
W_intra, fine, band_density_au = hole_response(150, 24, 14, cases)
W_high, W_photon, W_photon_narrow = fine
band_density = band_density_au / (bohr**3 * 1e6)

# Sum rule: intraband plus intervalence response tends to gamma1.
assert abs(W_high / gamma1 - 1) < 2e-3
# Finite-frequency value: quadrature error near the resonances below 1 %.
assert abs(coarse[1] / W_photon - 1) < 1e-2
# Transport-type mass: holes heavier; high-frequency mass: holes lighter.
assert W_intra < W_e < W_high
# Boltzmann occupation needs a density far below the band density.
assert density / band_density < 0.05

# ------------------------------------------------------------- fitted index
dn_e, dn_h = fit_e(density), fit_h(density)
ratio_fit = dn_h / dn_e
assert ratio_fit > 1
cross = (coef_h / coef_e)**5
cross_root = 10**brentq(
    lambda x: np.log(fit_h(10**x) / fit_e(10**x)), 16, 22)
assert abs(cross_root / cross - 1) < 1e-8


def slope(function, N):
    step = 1e-4 * N
    return (function(N + step) - function(N - step)) / (2 * step)


cross_small = 0.8**5 * cross
cross_small_root = 10**brentq(
    lambda x: np.log(slope(fit_h, 10**x) / slope(fit_e, 10**x)), 16, 22)
assert abs(cross_small_root / cross_small - 1) < 1e-5
ratio_model = W_photon / W_e
assert ratio_model < ratio_fit        # the band model explains only a part


# ------------------------------------------------------------ phase shifter
def pi_length(change):
    """Length in metres for a phase shift of pi, checked by interference."""
    length = wavelength / (2 * change)
    found = minimize_scalar(
        lambda s: abs(1 + np.exp(2j * np.pi * change * s * length
                                 / wavelength))**2,
        bounds=(0.3, 1.6), method="bounded", options={"xatol": 1e-9})
    assert abs(found.x - 1) < 1e-5
    return length


len_e, len_h = pi_length(dn_e), pi_length(dn_h)
alpha_e, alpha_h = loss_e * density, loss_h * density
db_e = -10 * np.log10(np.exp(-alpha_e * len_e * 100))
db_h = -10 * np.log10(np.exp(-alpha_h * len_h * 100))
assert db_h < db_e

# ------------------------------------------------------------------- output
print(f"wavelength: {wavelength*1e9:.0f} nm")
print(f"temperature: {temperature:.0f} K")
print(f"photon energy: {omega:.5f} hartree")
print(f"thermal energy kT: {kT:.3e} hartree")
print(f"refractive index (rounded input): {index_si:.1f}")
print(f"valley masses long, trans (input): {m_long}, {m_trans} m0")
print(f"gamma1, gamma2, gamma3 (input): {gamma1}, {gamma2}, {gamma3}")
print(f"spin-orbit splitting (input): {split_off:.3e} hartree")
print(f"carrier density: {density:.1e} cm^-3")
print(f"carrier density in atomic units: {density_au:.3e} bohr^-3")
print(f"fit |dn| electrons: {dn_e:.3e}")
print(f"fit |dn| holes: {dn_h:.3e}")
print(f"fit ratio holes/electrons: {ratio_fit:.3f}")
print(f"hole share for equal densities: {100*dn_h/(dn_e+dn_h):.1f} %")
print(f"crossover of total index changes: {cross:.3e} cm^-3")
print(f"crossover of small-signal slopes: {cross_small:.3e} cm^-3")
for N in (1e18, 1e19, 1e20):
    print(f"N={N:.0e} cm^-3: |dn_e|={fit_e(N):.3e}, "
          f"|dn_h|={fit_h(N):.3e}, ratio={fit_h(N)/fit_e(N):.3f}")
print(f"electron inverse conductivity mass: {W_e:.3f} 1/m0")
print(f"electron conductivity mass: {1/W_e:.4f} m0")
print(f"hole inverse mass, intraband only: {W_intra:.3f} 1/m0")
print(f"hole mass, intraband only: {1/W_intra:.4f} m0")
print(f"hole inverse mass, high frequency: {W_high:.4f} 1/m0")
print(f"hole mass, high frequency: {1/W_high:.4f} m0")
for w, value in zip(widths_ev, (W_photon, W_photon_narrow)):
    print(f"hole inverse mass at photon energy, broadening "
          f"{w/hartree_ev:.2e} hartree: {value:.3f} 1/m0")
print(f"same, wider broadening, coarse grid: {coarse[1]:.3f} 1/m0")
print(f"hole mass at photon energy, wider: {1/W_photon:.4f} m0")
print(f"valence band effective density: {band_density:.2e} cm^-3")
print(f"model |dn| electrons: {drude_index(W_e):.3e}")
print(f"model |dn| holes, intraband only: {drude_index(W_intra):.3e}")
print(f"model |dn| holes, high-frequency mass: {drude_index(W_high):.3e}")
print(f"model |dn| holes, at photon energy: {drude_index(W_photon):.3e}")
print(f"model ratio, intraband only: {W_intra/W_e:.3f}")
print(f"model ratio, high-frequency mass: {W_high/W_e:.3f}")
print(f"model ratio, at photon energy: {ratio_model:.3f}")
print(f"fit/model, electrons: {dn_e/drude_index(W_e):.3f}")
print(f"fit/model, holes at photon energy: {dn_h/drude_index(W_photon):.3f}")
print(f"pi length, electrons: {len_e*1e3:.3f} mm")
print(f"pi length, holes: {len_h*1e3:.3f} mm")
print(f"absorption, electrons: {alpha_e:.3f} cm^-1")
print(f"absorption, holes: {alpha_h:.3f} cm^-1")
print(f"loss over pi length, electrons: {db_e:.3f} dB")
print(f"loss over pi length, holes: {db_h:.3f} dB")
print("all tests passed")
```

Output:

```
wavelength: 1550 nm
temperature: 300 K
photon energy: 0.02940 hartree
thermal energy kT: 9.500e-04 hartree
refractive index (rounded input): 3.5
valley masses long, trans (input): 0.92, 0.19 m0
gamma1, gamma2, gamma3 (input): 4.3, 0.34, 1.4
spin-orbit splitting (input): 1.617e-03 hartree
carrier density: 1.0e+17 cm^-3
carrier density in atomic units: 1.482e-08 bohr^-3
fit |dn| electrons: 8.800e-05
fit |dn| holes: 3.384e-04
fit ratio holes/electrons: 3.845
hole share for equal densities: 79.4 %
crossover of total index changes: 8.408e+19 cm^-3
crossover of small-signal slopes: 2.755e+19 cm^-3
N=1e+18 cm^-3: |dn_e|=8.800e-04, |dn_h|=2.135e-03, ratio=2.426
N=1e+19 cm^-3: |dn_e|=8.800e-03, |dn_h|=1.347e-02, ratio=1.531
N=1e+20 cm^-3: |dn_e|=8.800e-02, |dn_h|=8.500e-02, ratio=0.966
electron inverse conductivity mass: 3.871 1/m0
electron conductivity mass: 0.2583 m0
hole inverse mass, intraband only: 2.776 1/m0
hole mass, intraband only: 0.3603 m0
hole inverse mass, high frequency: 4.3000 1/m0
hole mass, high frequency: 0.2326 m0
hole inverse mass at photon energy, broadening 3.67e-03 hartree: 4.241 1/m0
hole inverse mass at photon energy, broadening 1.84e-03 hartree: 4.311 1/m0
same, wider broadening, coarse grid: 4.241 1/m0
hole mass at photon energy, wider: 0.2358 m0
valence band effective density: 2.06e+19 cm^-3
model |dn| electrons: 1.192e-04
model |dn| holes, intraband only: 8.545e-05
model |dn| holes, high-frequency mass: 1.324e-04
model |dn| holes, at photon energy: 1.306e-04
model ratio, intraband only: 0.717
model ratio, high-frequency mass: 1.111
model ratio, at photon energy: 1.096
fit/model, electrons: 0.738
fit/model, holes at photon energy: 2.592
pi length, electrons: 8.807 mm
pi length, holes: 2.290 mm
absorption, electrons: 0.850 cm^-1
absorption, holes: 0.600 cm^-1
loss over pi length, electrons: 3.251 dB
loss over pi length, holes: 0.597 dB
all tests passed
```
